# Parratt recursion for x-ray reflectivity of a film with graded porosity: a program that tests the result

```python
"""X-ray reflectivity of a film with depth-dependent porosity by Parratt recursion.

Result under test: slices carrying the slice-averaged porosity give a reflection
amplitude r that converges to that of the continuous film with error
  dr = -(i k0^2 D^2 / (12 kz)) * integral chi'(z) E E' dz,
and a uniform film gives the single-layer amplitude for any number of slices.
Symbols: D slice thickness, k0 vacuum wavenumber, kz = k0 sin(theta), theta the
grazing angle, chi = n^2 - 1 the susceptibility, E the field for unit incident
amplitude, z depth, q = 2 kz. Time factor exp(-i w t). Lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import least_squares
from scipy.special import ndtr

# Model parameters (round values)
energy_keV = 8.05
rho_skeleton, rho_substrate = 480.0, 700.0       # electrons per nm^3
eta_skeleton, eta_substrate = 0.010, 0.023       # beta / delta
L, P_bulk, P_surface, ell = 100.0, 0.30, 0.10, 10.0

wavelength = const.h * const.c / (energy_keV * 1e3 * const.e) * 1e9
k0 = 2 * np.pi / wavelength
r_e = const.physical_constants['classical electron radius'][0] * 1e9


def susceptibility(rho, eta):
    return -r_e * wavelength**2 * rho / np.pi * (1 - 1j * eta)


chi_skel = susceptibility(rho_skeleton, eta_skeleton)
chi_sub = susceptibility(rho_substrate, eta_substrate)


def chi_film(z):
    return chi_skel * (1 - P_bulk + (P_bulk - P_surface) * np.exp(-z / ell))


def slice_porosity(N, strength=1.0):
    """Exact mean of the porosity over each of N equal slices."""
    edges = np.linspace(0, L, N + 1)
    mean_exp = -ell * np.diff(np.exp(-edges / ell)) / (L / N)
    return P_bulk - strength * (P_bulk - P_surface) * mean_exp


def parratt(theta_deg, chi_layers, thickness, polarization='s'):
    """Reflection amplitude of layers (top to bottom) on the substrate."""
    s2 = np.sin(np.radians(np.asarray(theta_deg, float)))**2
    chis = np.concatenate(([0j], np.atleast_1d(chi_layers), [chi_sub]))
    k_low = k0 * np.sqrt(s2 + chis[-1])
    X_phase = np.zeros_like(k_low)
    for j in range(len(chis) - 2, -1, -1):
        k_up = k0 * np.sqrt(s2 + chis[j])
        if polarization == 's':
            a, b = k_up, k_low
        else:
            a, b = k_up / (1 + chis[j]), k_low / (1 + chis[j + 1])
        r = (a - b) / (a + b)
        X = (r + X_phase) / (1 + r * X_phase)
        if j > 0:
            X_phase = X * np.exp(2j * k_up * thickness)
        k_low = k_up
    return X


def graded(theta_deg, N, polarization='s'):
    return parratt(theta_deg, chi_skel * (1 - slice_porosity(N)), L / N,
                   polarization)


def wave_equation(theta_deg):
    """Integrate the wave equation; return r and the error law's dr / D^2."""
    s = np.sin(np.radians(theta_deg))
    kz = k0 * s
    ks = k0 * np.sqrt(s**2 + chi_sub)

    def rhs(z, y):
        slope = -chi_skel * (P_bulk - P_surface) / ell * np.exp(-z / ell)
        return [y[1], -k0**2 * (s**2 + chi_film(z)) * y[0],
                k0**2 * slope * y[0] * y[1]]

    sol = solve_ivp(rhs, (L, 0), np.array([1, 1j * ks, 0], complex),
                    method='DOP853', rtol=1e-11, atol=1e-14)
    E, dE, integral = sol.y[:, -1]
    incident = (E + dE / (1j * kz)) / 2
    r = (E - dE / (1j * kz)) / 2 / incident
    return r, -1j / (12 * kz) * (-integral) / incident**2


def matched_single_layer(theta_deg, chi):
    """Solve the four continuity equations for r, a, b, t."""
    s2 = np.sin(np.radians(theta_deg))**2
    k, k1, ks = (k0 * np.sqrt(s2 + c) for c in (0j, chi, chi_sub))
    e = np.exp(1j * k1 * L)
    M = np.array([[-1, 1, 1, 0], [k, k1, -k1, 0],
                  [0, e, 1 / e, -1], [0, k1 * e, -k1 / e, -ks]])
    return np.linalg.solve(M, np.array([1, k, 0, 0], complex)), k, k1, ks


# Susceptibility from the free-electron plasma response
omega = energy_keV * 1e3 * const.e / const.hbar
chi_plasma = -(rho_skeleton * 1e27 * const.e**2
               / (const.epsilon_0 * const.m_e * omega**2))
assert abs(chi_plasma / chi_skel.real - 1) < 1e-6

# Single-layer limit: any slicing against the matching equations
P_mean = quad(lambda z: 1 - (chi_film(z) / chi_skel).real, 0, L)[0] / L
chi_mean = chi_skel * (1 - P_mean)
single_dev = 0.0
for angle in (0.15, 0.25, 0.5, 1.0, 2.0):
    r_match = matched_single_layer(angle, chi_mean)[0][0]
    for N in (1, 7, 200):
        r_slices = parratt(angle, np.full(N, chi_mean), L / N)
        single_dev = max(single_dev, abs(r_slices / r_match - 1))
assert single_dev < 1e-8

# Weak grading: first-order departure from the single layer
strength, angle = 1e-3, 0.5
chi_uniform = chi_skel * (1 - P_bulk)
(r_uni, a_dn, b_up, _), kz_a, k1_a, _ = matched_single_layer(angle, chi_uniform)
z = np.linspace(0, L, 20001)
field = a_dn * np.exp(1j * k1_a * z) + b_up * np.exp(-1j * k1_a * z)
dchi = chi_skel * strength * (P_bulk - P_surface) * np.exp(-z / ell)
f = dchi * field**2
first_order = 1j * k0**2 / (2 * kz_a) * np.sum((f[1:] + f[:-1]) / 2) * (z[1] - z[0])
r_weak = parratt(angle, chi_skel * (1 - slice_porosity(1600, strength)), L / 1600)
weak_ratio = (r_weak - r_uni) / first_order
assert abs(weak_ratio - 1) < 0.01

# Continuous film: wave equation against slices, and the error law
test_angles = np.array([0.15, 0.2, 0.25, 0.3, 0.5, 0.8, 1.0, 1.3, 1.6, 2.0])
ode = np.array([wave_equation(t) for t in test_angles])
r_800, r_1600 = graded(test_angles, 800), graded(test_angles, 1600)
law_dev = np.max(np.abs((r_800 - ode[:, 0]) / (ode[:, 1] * (L / 800)**2) - 1))
extrap_dev = np.max(np.abs((4 * r_1600 - r_800) / 3 / ode[:, 0] - 1))
assert law_dev < 0.02
assert extrap_dev < 1e-4

# Convergence over the whole curve
theta = np.linspace(0.05, 2.0, 781)
q = 2 * k0 * np.sin(np.radians(theta))
slice_counts = [25, 50, 100, 200, 400, 800, 1600]
curves = {N: graded(theta, N) for N in slice_counts}
r_ref = (4 * curves[1600] - curves[800]) / 3
R_ref = np.abs(r_ref)**2
errors = {N: np.max(np.abs(np.abs(curves[N])**2 / R_ref - 1)) for N in slice_counts}
order_ratio = (np.max(np.abs(curves[400] / r_ref - 1))
               / np.max(np.abs(curves[800] / r_ref - 1)))
assert 3.8 < order_ratio < 4.2

# False staircase feature of coarse slices
D_coarse = L / 25
window = (q > 1.0) & (q < 2.2)
scaled_error = np.abs(curves[25] - r_ref) * q**2 / k0**2
i_peak = np.flatnonzero(window)[np.argmax(scaled_error[window])]
q_expected = np.sqrt((2 * np.pi / D_coarse)**2 - 4 * k0**2 * chi_uniform.real)
step_ratio = scaled_error[i_peak] / abs(chi_film(0) - chi_film(L))
assert abs(q[i_peak] / q_expected - 1) < 0.03
assert abs(step_ratio - 1) < 0.08

# Best single-layer fit to the graded curve
fit_range = theta >= 0.2
th_fit, lnR_fit = theta[fit_range], np.log(R_ref[fit_range])


def residual(p):
    amp = parratt(th_fit, chi_skel * (1 - p[0]), 100 * p[1])
    return np.log(np.abs(amp)**2) - lnR_fit


fits = [least_squares(residual, [p, t], bounds=([0, 0.8], [0.8, 1.2]))
        for p in (0.2, 0.3) for t in (0.96, 0.98, 1.0, 1.02, 1.04)]
best = min(fits, key=lambda result: result.cost)
rms_fit = np.sqrt(np.mean(best.fun**2))
rms_slicing = np.sqrt(np.mean((np.log(np.abs(curves[400][fit_range])**2)
                               - lnR_fit)**2))
assert rms_fit > 5 * rms_slicing

# Neglected effects
sigma, h = 0.5, 0.1
z_mid = np.arange(-3 + h / 2, L + 3, h)
bottom = ndtr((z_mid - L) / sigma)
chi_rough = (chi_film(np.maximum(z_mid, 0)) * ndtr(z_mid / sigma) * (1 - bottom)
             + chi_sub * bottom)
R_rough = np.abs(parratt(theta, chi_rough, h))**2
high = theta >= 1.8
rough_ratio = R_rough[high].mean() / R_ref[high].mean()
rough_born = (R_ref * np.exp(-(q * sigma)**2))[high].mean() / R_ref[high].mean()
assert abs(rough_ratio / rough_born - 1) < 0.10

step_deg = theta[1] - theta[0]
fwhm = 0.01
R_blur = gaussian_filter1d(R_ref, fwhm / np.sqrt(8 * np.log(2)) / step_deg)
inner = (theta > 0.25) & (theta < 1.95)
blur_change = np.max(np.abs(R_blur / R_ref - 1)[inner])

pol_ratio = np.abs(graded(theta, 400, 'p') / curves[400])**2
beyond = theta >= 1.0
assert np.max(np.abs(pol_ratio - np.cos(2 * np.radians(theta))**2)[beyond]) < 2e-4

a_pore = 1.0
contrast = (r_e * rho_skeleton)**2 * P_bulk * (1 - P_bulk)
mu_pore = contrast * wavelength**2 * 2 * a_pore


def scattered(angle):
    qs = 2 * k0 * np.sin(angle / 2)
    return (2 * np.pi * np.sin(angle) * contrast * 8 * np.pi * a_pore**3
            / (1 + (qs * a_pore)**2)**2)


mu_quad = quad(scattered, 0, 0.3, limit=200)[0] + quad(scattered, 0.3, np.pi, limit=200)[0]
assert abs(mu_quad / mu_pore - 1) < 0.01
mu_abs = k0 * chi_uniform.imag
path = 2 * L / np.sin(np.radians(0.3))
beam_mm, sample_mm = 0.1, 20.0
footprint_deg = np.degrees(np.arcsin(beam_mm / sample_mm))


def critical(chi):
    return np.degrees(np.arcsin(np.sqrt(-chi.real)))


def c(x):
    return f"{x.real:.5e} {x.imag:+.5e}i"


print(f"photon energy {energy_keV} keV, wavelength {wavelength:.5f} nm, k0 {k0:.4f} 1/nm")
print(f"electron density: skeleton {rho_skeleton}, substrate {rho_substrate} 1/nm^3")
print(f"beta/delta: skeleton {eta_skeleton}, substrate {eta_substrate}")
print(f"thickness {L} nm, porosity bulk {P_bulk}, surface {P_surface}, decay {ell} nm")
print(f"mean porosity {P_mean:.5f}")
print("chi skeleton ", c(chi_skel))
print("chi substrate", c(chi_sub))
print("chi mean film", c(chi_mean))
print(f"critical angle (deg): surface {critical(chi_film(0)):.4f}, "
      f"bulk {critical(chi_uniform):.4f}, substrate {critical(chi_sub):.4f}")
(r1, _, _, _), kv, kf, ks = matched_single_layer(0.5, chi_mean)
print("single layer of mean porosity at 0.5 deg:")
print(f"  kz vacuum {kv.real:.6f} 1/nm")
print("  kz film (1/nm)     ", c(kf))
print("  kz substrate (1/nm)", c(ks))
print("  r01", c((kv - kf) / (kv + kf)))
print("  r12", c((kf - ks) / (kf + ks)))
print("  exp(2i k1 L)", c(np.exp(2j * kf * L)))
print("  r", c(r1), f" R {abs(r1)**2:.5e}")
print(f"slices vs matching equations, max relative deviation {single_dev:.1e}")
print(f"weak grading, |actual/first-order - 1| {abs(weak_ratio - 1):.1e}")
print("theta (deg), R graded (wave equation), R uniform of mean porosity:")
for t, amp in zip(test_angles, ode[:, 0]):
    print(f"  {t:.2f}  {abs(amp)**2:.5e}  {abs(parratt(t, chi_mean, L))**2:.5e}")
print("slices, thickness (nm), max relative error of R at the grid angles, 0.05-2 deg:")
for N in slice_counts:
    print(f"  {N:5d}  {L / N:.4f}  {errors[N]:.3e}")
print(f"largest q {q[-1]:.4f} 1/nm")
print(f"amplitude error ratio, 0.25 nm to 0.125 nm slices: {order_ratio:.3f}")
print(f"error law at 0.125 nm, max relative deviation {law_dev:.1e}")
print(f"extrapolated r vs wave equation, max relative deviation {extrap_dev:.1e}")
print(f"false feature, 4 nm slices: q found {q[i_peak]:.4f}, expected {q_expected:.4f} 1/nm")
print(f"  error amplitude / single full grading step {step_ratio:.3f}")
print(f"best single-layer fit, 0.2-2 deg: porosity {best.x[0]:.4f}, thickness {100 * best.x[1]:.3f} nm")
print(f"  rms misfit of ln R {rms_fit:.4f}; rms slicing error at 0.25 nm {rms_slicing:.2e}")
print(f"roughness {sigma} nm: mean R at 1.8-2 deg times {rough_ratio:.4f} (Born {rough_born:.4f})")
print(f"resolution {fwhm} deg FWHM: max relative change of R at the grid angles (grid-dependent, in a deep fringe minimum) {blur_change:.3f} (0.25-1.95 deg)")
print(f"p/s reflectivity ratio at 2 deg {pol_ratio[-1]:.5f}")
print(f"pore correlation length {a_pore} nm: scattering {mu_pore * 1e7:.4f} 1/cm, absorption {mu_abs * 1e7:.3f} 1/cm")
print(f"  pore-scattering loss on film path at 0.3 deg {mu_pore * path:.2e}")
print(f"beam {beam_mm} mm, sample {sample_mm} mm: overfilled below {footprint_deg:.3f} deg")
print("all good")
```

Running it gives:

```
photon energy 8.05 keV, wavelength 0.15402 nm, k0 40.7952 1/nm
electron density: skeleton 480.0, substrate 700.0 1/nm^3
beta/delta: skeleton 0.01, substrate 0.023
thickness 100.0 nm, porosity bulk 0.3, surface 0.1, decay 10.0 nm
mean porosity 0.28000
chi skeleton  -1.02133e-05 +1.02133e-07i
chi substrate -1.48943e-05 +3.42570e-07i
chi mean film -7.35353e-06 +7.35353e-08i
critical angle (deg): surface 0.1737, bulk 0.1532, substrate 0.2211
single layer of mean porosity at 0.5 deg:
  kz vacuum 0.356001 1/nm
  kz film (1/nm)      3.38376e-01 +1.80836e-04i
  kz substrate (1/nm) 3.19296e-01 +8.92780e-04i
  r01 2.53817e-02 -2.67039e-04i
  r12 2.90110e-02 -1.12988e-03i
  exp(2i k1 L) 1.26040e-01 -9.56208e-01i
  r 2.79762e-02 -2.81286e-02i  R 1.57388e-03
slices vs matching equations, max relative deviation 5.0e-14
weak grading, |actual/first-order - 1| 5.8e-05
theta (deg), R graded (wave equation), R uniform of mean porosity:
  0.15  9.35685e-01  9.30126e-01
  0.20  6.60282e-01  6.19205e-01
  0.25  1.12206e-02  1.85809e-02
  0.30  3.19325e-02  2.42915e-02
  0.50  2.10049e-03  1.57388e-03
  0.80  3.04970e-04  2.30763e-04
  1.00  2.57180e-05  1.98362e-05
  1.30  3.52362e-05  2.73822e-05
  1.60  2.77811e-05  2.15168e-05
  2.00  8.71595e-06  6.75251e-06
slices, thickness (nm), max relative error of R at the grid angles, 0.05-2 deg:
     25  4.0000  9.178e-01
     50  2.0000  3.369e-01
    100  1.0000  3.434e-02
    200  0.5000  7.733e-03
    400  0.2500  1.889e-03
    800  0.1250  4.696e-04
   1600  0.0625  1.174e-04
largest q 2.8475 1/nm
amplitude error ratio, 0.25 nm to 0.125 nm slices: 4.023
error law at 0.125 nm, max relative deviation 2.1e-03
extrapolated r vs wave equation, max relative deviation 2.8e-08
false feature, 4 nm slices: q found 1.5806, expected 1.5859 1/nm
  error amplitude / single full grading step 1.021
best single-layer fit, 0.2-2 deg: porosity 0.3161, thickness 99.969 nm
  rms misfit of ln R 0.3651; rms slicing error at 0.25 nm 4.51e-04
roughness 0.5 nm: mean R at 1.8-2 deg times 0.1656 (Born 0.1633)
resolution 0.01 deg FWHM: max relative change of R at the grid angles (grid-dependent, in a deep fringe minimum) 77.759 (0.25-1.95 deg)
p/s reflectivity ratio at 2 deg 0.99516
pore correlation length 1.0 nm: scattering 0.1823 1/cm, absorption 29.166 1/cm
  pore-scattering loss on film path at 0.3 deg 6.96e-04
beam 0.1 mm, sample 20.0 mm: overfilled below 0.286 deg
all good
```
